# Why a two-layer gate dielectric can show two Weibull slopes: a program that tests the result

```python
"""
Result under test: a dielectric of two layers breaks when one column of cells
crossing both layers is defective. Its Weibull slope falls from
n_fast*a_fast + n_slow*a_slow to n_slow*a_slow when the fast layer saturates.
n = cells per column in a layer, a = growth exponent, tau = time scale.
Mean defects per cell x = (t/tau)**a; occupancy p = 1 - exp(-x).
Weibit W = ln(-ln(1-F)), F = failed fraction; slope = dW/d ln t.
Times are in seconds and lengths in nm. Material parameters are rough.
"""
import numpy as np
from scipy.constants import Avogadro
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq
from scipy.stats import kstest

rng = np.random.default_rng(20)
cell = 0.6
thick_fast, thick_slow = 1.8, 1.2
n_fast, n_slow = round(thick_fast / cell), round(thick_slow / cell)
a_fast, a_slow = 0.5, 0.4
tau_fast, tau_slow = 100.0, 5.0e8
area_small, area_large = 0.01, 100.0          # square micrometres
N_small = round(area_small * 1e6 / cell**2)
N_large = round(area_large * 1e6 / cell**2)
early_slope = n_fast * a_fast + n_slow * a_slow
late_slope = n_slow * a_slow


def occupancy(t, tau, a, initial=0.0):
    return -np.expm1(-((t / tau)**a + initial))


def column_probability(t, tau2=tau_slow, initial=0.0):
    return (occupancy(t, tau_fast, a_fast, initial)**n_fast
            * occupancy(t, tau2, a_slow)**n_slow)


def weibit(t, N, tau2=tau_slow, initial=0.0):
    return np.log(N) + np.log(-np.log1p(-column_probability(t, tau2, initial)))


def to_weibit(F):
    return np.log(-np.log1p(-F))


def slope(fun, t, h=1e-3):
    return (fun(t * np.exp(h)) - fun(t * np.exp(-h))) / (2 * h)


def time_at(fun, W=0.0, lo=1e-5, hi=1e4):
    return np.exp(brentq(lambda y: fun(np.exp(y)) - W, np.log(lo), np.log(hi)))


def small(t):
    return weibit(t, N_small)


def large(t):
    return weibit(t, N_large)


# Analytic local slope against finite differences of the distribution.
def s(x):
    return x / np.expm1(x)


def slope_formula(t):
    P = column_probability(t)
    g = P / ((1 - P) * (-np.log1p(-P)))
    return g * (n_fast * a_fast * s((t / tau_fast)**a_fast)
                + n_slow * a_slow * s((t / tau_slow)**a_slow))


for t in (1e-3, 1.0, 50.0, 1e3, 1e5, 4e7):
    assert abs(slope(small, t) - slope_formula(t)) < 1e-5
assert abs(slope(small, 1e-6) - early_slope) < 1e-3
assert abs(slope(small, 1e4) - late_slope) < 0.01

# Position and width of the fall.
x90, x50, x10 = [brentq(lambda x: s(x) - v, 1e-6, 20) for v in (0.9, 0.5, 0.1)]
t_half = tau_fast * x50**(1 / a_fast)
width = (x10 / x90)**(1 / a_fast)


def remaining(t):
    return (slope(small, t) - late_slope) / (n_fast * a_fast)


t90, t10 = [brentq(lambda t: remaining(t) - v, 0.01, 1e4) for v in (0.9, 0.1)]
# The slow layer's own slight saturation shifts these times by about a percent.
assert abs(t10 / t90 / width - 1) < 0.04

# Simulation of every cell, for common columns and for separate layers.
common, separate = [], []
for _ in range(400):
    fast = tau_fast * rng.exponential(size=(n_fast, N_small)).max(0)**(1 / a_fast)
    slow = tau_slow * rng.exponential(size=(n_slow, N_small)).max(0)**(1 / a_slow)
    common.append(np.maximum(fast, slow).min())
    separate.append(max(fast.min(), slow.min()))


def separate_cdf(t):
    F1 = -np.expm1(N_small * np.log1p(-occupancy(t, tau_fast, a_fast)**n_fast))
    F2 = -np.expm1(N_small * np.log1p(-occupancy(t, tau_slow, a_slow)**n_slow))
    return F1 * F2


p_common = kstest(common, lambda t: -np.expm1(-np.exp(small(t)))).pvalue
p_separate = kstest(separate, separate_cdf).pvalue
assert p_common > 0.001 and p_separate > 0.001


# Only columns whose slow cells fail before t_max can break before t_max.
def thinned_devices(N, devices, t_max):
    q = occupancy(t_max, tau_slow, a_slow)
    counts = rng.binomial(N, q**n_slow, devices)
    assert counts.min() > 0
    total = counts.sum()
    u = (rng.random((n_slow, total)) * q).max(0)
    slow = tau_slow * (-np.log1p(-u))**(1 / a_slow)
    fast = tau_fast * rng.exponential(size=(n_fast, total)).max(0)**(1 / a_fast)
    starts = np.concatenate(([0], np.cumsum(counts)[:-1]))
    return np.minimum.reduceat(np.maximum(slow, fast), starts)


def chord(t_low, t_high):
    return (to_weibit(0.8) - to_weibit(0.2)) / np.log(t_high / t_low)


simulated, predicted = [], []
for N, devices, t_max, fun in ((N_small, 10000, 1e5, small),
                               (N_large, 5000, 20.0, large)):
    times = thinned_devices(N, devices, t_max)
    low, high = np.quantile(times, (0.2, 0.8))
    assert high < t_max
    simulated.append(chord(low, high))
    predicted.append(chord(time_at(fun, to_weibit(0.2)),
                           time_at(fun, to_weibit(0.8))))
    # Sampling error of a chord slope is below two percent.
    assert abs(simulated[-1] / predicted[-1] - 1) < 0.07

t_small, t_large = time_at(small), time_at(large)
b_small, b_large = slope(small, t_small), slope(large, t_large)
filled_small = N_small * occupancy(t_half, tau_slow, a_slow)**n_slow
filled_large = N_large * occupancy(t_half, tau_slow, a_slow)**n_slow
guess_large = t_small * (N_small / N_large)**(1 / b_small)


# Controls: equal time scales, and layers that break at unrelated places.
def equal(t):
    return weibit(t, N_small, tau2=tau_fast)


eq_low, eq_high = [slope(equal, time_at(equal, to_weibit(F)))
                   for F in (1e-4, 1 - np.exp(-1))]
two_low = slope(small, time_at(small, to_weibit(1e-4)))
assert eq_low - eq_high < 0.3 * (two_low - b_small)


def apart(t):
    return to_weibit(separate_cdf(t))


b_apart = slope(apart, time_at(apart, to_weibit(0.01)))
b_common = slope(small, time_at(small, to_weibit(0.01)))
t_first = time_at(lambda t: np.log(N_small)
                  + to_weibit(occupancy(t, tau_fast, a_fast)**n_fast))

# Diagonal steps: smallest occupancy at which each random patch is crossed.
patches = 200000
reach = rng.random((patches, 3, 3), dtype=np.float32)
for _ in range(n_fast - 1):
    size = reach.shape[1] + 2
    padded = np.pad(reach, ((0, 0), (2, 2), (2, 2)), constant_values=2.0)
    best = np.full((patches, size, size), 2.0, dtype=np.float32)
    for i in range(3):
        for j in range(3):
            np.minimum(best, padded[:, i:i + size, j:j + size], out=best)
    reach = np.maximum(best, rng.random(best.shape, dtype=np.float32))
thresholds = np.sort(reach.reshape(patches, -1).min(1))


def crossing(p):
    return np.searchsorted(thresholds, p, side="right") / patches


# Dilute limit is the number of paths times p**n_fast, less path overlaps.
dilute_ratio = crossing(0.015) / (9**n_fast * 0.015**n_fast)
assert 0.7 < dilute_ratio < 1.05


def diagonal(t, N):
    return np.log(N * 9**(n_slow - 1) * occupancy(t, tau_slow, a_slow)**n_slow
                  * crossing(occupancy(t, tau_fast, a_fast)))


diag = []
for N in (N_small, N_large):
    fun = lambda t, N=N: diagonal(t, N)
    t63 = time_at(fun, lo=0.01)
    diag += [t63, slope(fun, t63, 0.2)]
assert diag[3] - diag[1] > 0.8
grid = np.geomspace(0.02, 1e3, 400)
fast_part = np.array([slope(lambda t: np.log(crossing(
    occupancy(t, tau_fast, a_fast))), t, 0.2) for t in grid])
t_half_diag = grid[np.argmax(fast_part < n_fast * a_fast / 2)]

# Voltage moving from the fast layer to the slow layer as the fast layer fills.
# The share moved is a device average. The fast layer is assumed to keep ageing
# at its full rate while it loses voltage. If its rate also went
# as the 40th power of its own voltage, the small device would have slope 1.30 at
# about 2100 s for a 10 % loss at full occupancy, and 1.16 at about 3.5e4 s for a
# complete loss at full occupancy, with the fast layer then only about 23 % full.
k_fast, k_slow, voltage, exponent = 20.0, 3.9, 2.0, 40.0
ratio = (thick_fast / k_fast) / (thick_slow / k_slow)
V_slow = voltage / (1 + ratio)
V_fast = voltage - V_slow
tt = np.geomspace(1e-6, 1e4, 8001)
p_fast = occupancy(tt, tau_fast, a_fast)


def transfer(fraction):
    rate = (1 + fraction * ratio * p_fast)**exponent
    age = tt[0] * rate[0] + cumulative_trapezoid(rate, tt, initial=0)
    P = p_fast**n_fast * occupancy(age, tau_slow, a_slow)**n_slow
    W = np.log(N_small) + to_weibit(P)
    y = np.interp(0.0, W, np.log(tt))
    return np.exp(y), np.interp(y, np.log(tt), np.gradient(W, np.log(tt)))


assert abs(transfer(0.0)[0] / t_small - 1) < 1e-3
moved = {f: transfer(f) for f in (0.1, 1.0)}

# Device-to-device spread of the time scale from one percent in thickness.
spread = exponent * 0.01
z, w = np.polynomial.hermite_e.hermegauss(40)
w = w / w.sum()


def spread_slope(fun, t63):
    def mean_weibit(t):
        F = -np.expm1(-np.exp(fun(t * np.exp(spread * z))))
        return to_weibit(np.sum(w * F))
    return slope(mean_weibit, time_at(mean_weibit, 0.0, t63 / 10, t63 * 3))


b_spread = [spread_slope(small, t_small), spread_slope(large, t_large)]

# Defects present before stress, and the density implied by saturation.
initial_density = 1e20                                      # per cm3
x0 = initial_density * cell**3 * 1e-21


def aged(t):
    return weibit(t, N_large, initial=x0)


b_initial = slope(aged, time_at(aged))
density_half = x50 / (cell**3 * 1e-21)
density_diag = (t_half_diag / tau_fast)**a_fast / (cell**3 * 1e-21)
oxygen_sites = 2 * 9.7 / 210.5 * Avogadro   # rough hafnia density, 9.7 g/cm3

print(f"Cell edge {cell} nm; hafnia {thick_fast} nm, interlayer {thick_slow} nm")
print(f"Cells per column: fast {n_fast}, slow {n_slow}")
print(f"Growth exponents: fast {a_fast}, slow {a_slow}")
print(f"Time scales: fast {tau_fast:.0f} s, slow {tau_slow:.1e} s")
print(f"Areas: {area_small} and {area_large:.0f} um2")
print(f"Columns: {N_small} and {N_large}")
print(f"Limiting slopes: early {early_slope:.2f}, late {late_slope:.2f}")
print(f"x at 90, 50, 10 % of fast part: {x90:.3f}, {x50:.3f}, {x10:.3f}")
print(f"Fast part halved at {t_half:.1f} s")
print(f"90-to-10 % time ratio: formula {width:.0f}, numerical {t10/t90:.0f}")
print(f"Slow-filled columns then: {filled_small:.3f} and {filled_large:.0f}")
print(f"Small device: 63.2 % time {t_small:.1f} s, slope {b_small:.3f}")
print(f"Large device: 63.2 % time {t_large:.3f} s, slope {b_large:.3f}")
for label, t in (("small", t_small), ("large", t_large)):
    print(f"Occupancies at {label} 63.2 % time: fast "
          f"{occupancy(t, tau_fast, a_fast):.3f}, slow "
          f"{occupancy(t, tau_slow, a_slow):.2e}")
for F in (1e-4, 0.01, 0.1, 0.9):
    t = time_at(small, to_weibit(F))
    print(f"Small device, F = {F:g}: time {t:.2f} s, slope {slope(small, t):.3f}")
print(f"20-80 % slope, small: simulated {simulated[0]:.3f}, "
      f"formula {predicted[0]:.3f}")
print(f"20-80 % slope, large: simulated {simulated[1]:.3f}, "
      f"formula {predicted[1]:.3f}")
print(f"All-cell simulation p-values: common {p_common:.3f}, "
      f"separate {p_separate:.3f}")
print(f"Equal time scales: slope {eq_low:.3f} at F=1e-4, {eq_high:.3f} at 63.2 %")
print(f"Slope at F=0.01: common columns {b_common:.3f}, separate {b_apart:.3f}")
print(f"First fast-layer breakdown, 63.2 % time: {t_first:.3f} s")
print(f"Large-device time extrapolated by small-device slope: {guess_large:.4f} s")
print(f"True over extrapolated large-device time: {t_large/guess_large:.1f}")
print(f"Diagonal paths, small: time {diag[0]:.1f} s, slope {diag[1]:.2f}")
print(f"Diagonal paths, large: time {diag[2]:.3f} s, slope {diag[3]:.2f}")
print(f"Diagonal paths: fast part halved near {t_half_diag:.1f} s")
print(f"Diagonal dilute-path ratio at p=0.015: {dilute_ratio:.2f}")
print(f"Permittivities: hafnia {k_fast:.0f}, interlayer {k_slow}")
print(f"Voltages: total {voltage:.1f} V, hafnia {V_fast:.3f} V, "
      f"interlayer {V_slow:.3f} V")
print(f"Fields: hafnia {10*V_fast/thick_fast:.1f}, "
      f"interlayer {10*V_slow/thick_slow:.1f} MV/cm")
print(f"Voltage acceleration exponent (rough): {exponent:.0f}")
for f, (t, b) in moved.items():
    print(f"Hafnia voltage lost when full {100*f:.0f} %, its ageing not slowed: small time {t:.1f} s, slope {b:.2f}")
print(f"Rate factor at full transfer: {(1+ratio)**exponent:.1e}")
print(f"Log-time spread from 1 % thickness: {spread:.2f}")
print(f"Slopes with that spread: small {b_spread[0]:.3f}, large {b_spread[1]:.3f}")
print(f"Initial hafnia defects {initial_density:.0e} cm-3: x0 = {x0:.4f}")
print(f"Large-device slope with initial defects: {b_initial:.3f}")
print(f"Defect density at half fall, straight: {density_half:.1e} cm-3")
print(f"Defect density at half fall, diagonal: {density_diag:.1e} cm-3")
print(f"Oxygen-site density of hafnia (rough): {oxygen_sites:.1e} cm-3")
print(f"Defects per oxygen site: straight {100*density_half/oxygen_sites:.1f} %, "
      f"diagonal {100*density_diag/oxygen_sites:.1f} %")
print("every check passed")
```

It prints:

```
Cell edge 0.6 nm; hafnia 1.8 nm, interlayer 1.2 nm
Cells per column: fast 3, slow 2
Growth exponents: fast 0.5, slow 0.4
Time scales: fast 100 s, slow 5.0e+08 s
Areas: 0.01 and 100 um2
Columns: 27778 and 277777778
Limiting slopes: early 2.30, late 0.80
x at 90, 50, 10 % of fast part: 0.207, 1.256, 3.615
Fast part halved at 157.9 s
90-to-10 % time ratio: formula 305, numerical 302
Slow-filled columns then: 0.175 and 1746
Small device: 63.2 % time 1517.6 s, slope 0.919
Large device: 63.2 % time 5.283 s, slope 2.134
Occupancies at small 63.2 % time: fast 0.980, slow 6.19e-03
Occupancies at large 63.2 % time: fast 0.205, slow 6.45e-04
Small device, F = 0.0001: time 5.28 s, slope 2.134
Small device, F = 0.01: time 52.88 s, slope 1.820
Small device, F = 0.1: time 220.26 s, slope 1.451
Small device, F = 0.9: time 4026.48 s, slope 0.813
20-80 % slope, small: simulated 1.035, formula 1.027
20-80 % slope, large: simulated 2.169, formula 2.151
All-cell simulation p-values: common 0.471, separate 0.335
Equal time scales: slope 2.275 at F=1e-4, 2.145 at 63.2 %
Slope at F=0.01: common columns 1.820, separate 0.800
First fast-layer breakdown, 63.2 % time: 0.113 s
Large-device time extrapolated by small-device slope: 0.0672 s
True over extrapolated large-device time: 78.6
Diagonal paths, small: time 89.7 s, slope 0.80
Diagonal paths, large: time 0.114 s, slope 2.17
Diagonal paths: fast part halved near 1.9 s
Diagonal dilute-path ratio at p=0.015: 0.86
Permittivities: hafnia 20, interlayer 3.9
Voltages: total 2.0 V, hafnia 0.453 V, interlayer 1.547 V
Fields: hafnia 2.5, interlayer 12.9 MV/cm
Voltage acceleration exponent (rough): 40
Hafnia voltage lost when full 10 %, its ageing not slowed: small time 722.1 s, slope 1.22
Hafnia voltage lost when full 100 %, its ageing not slowed: small time 70.2 s, slope 3.14
Rate factor at full transfer: 2.9e+04
Log-time spread from 1 % thickness: 0.40
Slopes with that spread: small 0.869, large 1.608
Initial hafnia defects 1e+20 cm-3: x0 = 0.0216
Large-device slope with initial defects: 2.008
Defect density at half fall, straight: 5.8e+21 cm-3
Defect density at half fall, diagonal: 6.3e+20 cm-3
Oxygen-site density of hafnia (rough): 5.6e+22 cm-3
Defects per oxygen site: straight 10.5 %, diagonal 1.1 %
every check passed
```
